# Polarization reversal and zero-bias conductance of a ferroelectric tunnel junction: a program that tests the result

```python
# RESULT UNDER TEST
# A ferroelectric tunnel junction whose -P state is the mirror image of its +P
# state has the same zero-bias conductance G in both. With electrodes of unequal
# l = (screening length)/(permittivity), reversal shifts the mean barrier and
# changes G; the leading law is ln(G+/G-) = -kappa0*d*e*D*(l1-l2)/U0.
# SYMBOLS: P > 0 points left to right; d thickness; eps_f background permittivity;
# D displacement field; U0 flat-band barrier above the Fermi level;
# kappa0 = sqrt(2 m U0)/hbar. An electrode is (lambda, eps, Fermi energy).
# Energies in eV, lengths in nm, fields in V/nm. The Gaussian 4*pi*P is
# the SI quantity P/eps0, stored here as a field in V/nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import digamma, expit

HB2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18       # hbar^2/2m, eV nm^2
G0 = 2 * sc.e**2 / sc.h                              # siemens
PREF = G0 / (4 * np.pi * HB2M) * 1e14                # S/(cm^2 eV)
KT = sc.k * 300 / sc.e
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9         # e^2 (Gaussian), eV nm

P_uC, d0, eps_f, U0 = 20.0, 2.4, 60.0, 0.8
P4 = P_uC * 1e-2 / sc.epsilon_0 * 1e-9               # 4 pi P in V/nm
OXIDE, METAL = (0.5, 8.0, 3.0), (0.05, 2.0, 3.0)
kappa0 = np.sqrt(U0 / HB2M)


def ell(electrode):
    return electrode[0] / electrode[1]


def displacement(p4, L, R, d=d0, V=0.0):
    return (p4 * d / eps_f - V) / (ell(L) + ell(R) + d / eps_f)


def profile(D, L, R, d=d0, V=0.0, n=300, bend=1.0):
    """Slice widths and electron potential, Fermi level of left lead = 0."""
    zl = np.linspace(-12 * L[0], 0, n + 1)
    zb = np.linspace(0, d, n + 1)
    zr = np.linspace(0, 12 * R[0], n + 1)
    ml, mb, mr = [(z[1:] + z[:-1]) / 2 for z in (zl, zb, zr)]
    a, b = D * ell(L), -V - D * ell(R)
    left = -L[2] + bend * a * np.exp(ml / L[0])
    barrier = U0 + a + (b - a) * mb / d
    right = -R[2] - V - bend * D * ell(R) * np.exp(-mr / R[0])
    widths = np.concatenate([np.diff(zl), np.diff(zb), np.diff(zr)])
    return widths, np.concatenate([left, barrier, right])


def transmission(E, widths, U, bottom_left, bottom_right):
    """Wave incident from the left; outgoing wave on the right, stepped back."""
    E = np.atleast_1d(np.asarray(E, float))
    k = np.sqrt((E[None, :] - U[:, None] + 0j) / HB2M)
    c, s = np.cos(k * widths[:, None]), np.sin(k * widths[:, None])
    s_over_k, k_s = s / k, k * s
    kl = np.sqrt((E - bottom_left) / HB2M)
    kr = np.sqrt((E - bottom_right) / HB2M)
    psi, dpsi = np.ones(len(E), complex), 1j * kr
    for j in range(len(widths) - 1, -1, -1):
        psi, dpsi = c[j]*psi - s_over_k[j]*dpsi, k_s[j]*psi + c[j]*dpsi
    return kr / kl / np.abs((psi + dpsi / (1j * kl)) / 2)**2


def nodes(lo, hi, n=48):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def conductance(p4, L, R, n=300, bend=1.0):
    E, w = nodes(max(-L[2], -R[2]), 0.0)
    prof = profile(displacement(p4, L, R), L, R, n=n, bend=bend)
    return PREF * np.sum(w * transmission(E, *prof, -L[2], -R[2]))


def log_ratio(L, R, **kw):
    return np.log(conductance(P4, L, R, **kw) / conductance(-P4, L, R, **kw))


def current(p4, V, L, R):
    """Zero-temperature current density, A/cm^2; right lead at +V volts."""
    prof = profile(displacement(p4, L, R, V=V), L, R, V=V)
    lo, mid, hi = max(-L[2], -R[2] - V), min(0.0, -V), max(0.0, -V)
    total = 0.0
    for a, b in ((lo, mid), (mid, hi)):
        E, w = nodes(a, b)
        supply = np.maximum(-E, 0) - np.maximum(-V - E, 0)
        total += np.sum(w * supply * transmission(E, *prof, -L[2], -R[2] - V))
    return PREF * total


def T_fermi(D, L, R, d=d0, n=300):
    return transmission(0.0, *profile(D, L, R, d, n=n), -L[2], -R[2])[0]


# --- electrostatics: finite-difference Poisson equation against the formula
D = displacement(P4, OXIDE, METAL)
h = 0.0025
n1, n2, n3 = round(6 / h), round(d0 / h), round(1 / h)
eps = np.repeat([OXIDE[1], eps_f, METAL[1]], [n1, n2, n3])
scr = np.repeat([OXIDE[1]/OXIDE[0]**2, 0, METAL[1]/METAL[0]**2], [n1, n2, n3])
pol = np.repeat([0, P4, 0], [n1, n2, n3])
band = np.zeros((3, len(eps) - 1))
band[1] = (eps[1:] + eps[:-1]) / h + h / 2 * (scr[1:] + scr[:-1])
band[0, 1:] = band[2, :-1] = -eps[1:-1] / h
phi = solve_banded((1, 1), band, pol[:-1] - pol[1:])
fd_left, fd_right = -phi[n1 - 1], -phi[n1 + n2 - 1]
shift_left, shift_right = D * ell(OXIDE), -D * ell(METAL)
assert abs(fd_left / shift_left - 1) < 2e-3
assert abs(fd_right / shift_right - 1) < 2e-3

# --- transmission: slices against direct integration of Schroedinger's equation
E_test = -0.1


def potential(z, region):
    if region == 0:
        return -OXIDE[2] + shift_left * np.exp(z / OXIDE[0])
    if region == 1:
        return U0 + shift_left + (shift_right - shift_left) * z / d0
    return -METAL[2] + shift_right * np.exp(-(z - d0) / METAL[0])


k_out = np.sqrt((E_test + METAL[2]) / HB2M)
k_in = np.sqrt((E_test + OXIDE[2]) / HB2M)
y = np.array([1.0, 1j * k_out], complex)
for region, a, b in ((2, d0 + 12*METAL[0], d0), (1, d0, 0.0), (0, 0.0, -12*OXIDE[0])):
    y = solve_ivp(lambda z, u: [u[1], (potential(z, region) - E_test)/HB2M*u[0]],
                  (a, b), y, method="DOP853", rtol=1e-9, atol=1e-9).y[:, -1]
T_ode = k_out / k_in / abs((y[0] + y[1] / (1j * k_in)) / 2)**2
T_slices = transmission(E_test, *profile(D, OXIDE, METAL), -3.0, -3.0)[0]
assert abs(T_slices / T_ode - 1) < 2e-3

# --- symmetric junction: reversal, finite-bias mirror relation, linear response
Gs_plus, Gs_minus = [conductance(s * P4, OXIDE, OXIDE) for s in (1, -1)]
Gs_zero = conductance(0.0, OXIDE, OXIDE)
assert abs(Gs_plus / Gs_minus - 1) < 1e-8
Vb = 0.3
J_pp, J_mp = current(P4, Vb, OXIDE, OXIDE), current(-P4, Vb, OXIDE, OXIDE)
J_pm = current(P4, -Vb, OXIDE, OXIDE)
assert abs(J_mp / -J_pm - 1) < 1e-8
assert abs(J_pp / J_mp - 1) > 1e-3
v = 1e-3
G_from_J = (current(P4, v, OXIDE, OXIDE) - current(P4, -v, OXIDE, OXIDE)) / (2*v)
assert abs(G_from_J / Gs_plus - 1) < 1e-3

# --- response kernel K = d ln T / d(integral of U) of the unpolarized junction
w0, U_flat = profile(0.0, OXIDE, OXIDE)


def kernel(j, step=1e-3):
    logs = []
    for sign in (1, -1):
        U = U_flat.copy()
        U[j] += sign * step
        logs.append(np.log(transmission(0.0, w0, U, -3.0, -3.0)[0]))
    return (logs[0] - logs[1]) / (2 * step * w0[j])


K_inside = [kernel(j) for j in (400, 450, 500)]
assert np.allclose(K_inside, -kappa0 / U0, rtol=5e-3)
K_left, K_right = kernel(285), kernel(899 - 285)
assert abs(K_left - K_right) < 1e-5 * abs(kappa0 / U0)

# --- exponents isolated by thickness at fixed D
def growth(D_fixed):
    r = [np.log(T_fermi(D_fixed, OXIDE, METAL, d, 600)
                / T_fermi(-D_fixed, OXIDE, METAL, d, 600)) for d in (4.0, 6.0)]
    return (r[1] - r[0]) / 2.0


def action_per_nm(U1, U2):
    return 2 / (3 * np.sqrt(HB2M)) * (U1**1.5 - U2**1.5) / (U1 - U2)


D_small = 0.1
slope_small = growth(D_small)
law_small = -kappa0 * D_small * (ell(OXIDE) - ell(METAL)) / U0
assert abs(slope_small / law_small - 1) < 2e-3
slope_large = growth(D)
S_plus = action_per_nm(U0 + shift_left, U0 + shift_right)
S_minus = action_per_nm(U0 - shift_left, U0 - shift_right)
law_large = -2 * (S_plus - S_minus)
assert abs(slope_large / law_large - 1) < 0.03

# --- asymmetric junction and controls
Ga_plus, Ga_minus = [conductance(s * P4, OXIDE, METAL) for s in (1, -1)]
ln_main = np.log(Ga_plus / Ga_minus)
ln_first = -kappa0 * d0 * D * (ell(OXIDE) - ell(METAL)) / U0
ln_wkb = law_large * d0
assert abs(conductance(-P4, METAL, OXIDE) / Ga_plus - 1) < 1e-6
assert abs(ln_main / ln_wkb - 1) < 0.2
ln_fine = log_ratio(OXIDE, METAL, n=600)
assert abs(ln_fine - ln_main) < 2e-3
ln_nobend = log_ratio(OXIDE, METAL, bend=0.0)
assert abs(ln_nobend / ln_main - 1) < 0.2
SAME_L = (0.125, 2.0, 3.0)
ln_same_l = log_ratio(OXIDE, SAME_L)
assert 1e-4 < abs(ln_same_l) < 0.1 * abs(ln_main)
assert abs(log_ratio(OXIDE, SAME_L, bend=0.0)) < 1e-8
ln_same_lam = log_ratio((0.2, 8.0, 3.0), (0.2, 2.0, 3.0))
assert ln_same_lam > 1
ln_fermi = log_ratio(OXIDE, (0.5, 8.0, 1.0))
assert abs(ln_fermi) > 0.02

# --- sizes of neglected effects
def surface(y):
    """Nonlinear Thomas-Fermi surface shift / Fermi energy, parabolic band."""
    def f(x):
        g = 2 / 3 * (x - 0.4 * (1 - (1 - x)**2.5))
        return np.sign(x) * np.sqrt(max(2 * g, 0)) - y
    return brentq(f, -3, 0.99, xtol=1e-13)


assert abs(surface(1e-3) / 1e-3 - 1) < 2e-3


def nonlinear_edges(p4):
    def shifts(Dx):
        return (OXIDE[2] * surface(Dx * ell(OXIDE) / OXIDE[2]),
                METAL[2] * surface(-Dx * ell(METAL) / METAL[2]))

    def mismatch(Dx):
        a, b = shifts(Dx)
        return a - b - (p4 - Dx) * d0 / eps_f
    a, b = shifts(brentq(mismatch, -P4, P4))
    return U0 + a, U0 + b


nl_plus, nl_minus = nonlinear_edges(P4), nonlinear_edges(-P4)
ln_nl = -2 * d0 * (action_per_nm(*nl_plus) - action_per_nm(*nl_minus))
eps_opt = 5.0
x = (np.arange(20000) + 0.5) / 20000
image = -E2/(2*eps_opt*d0) * (1/(2*x) - np.euler_gamma
                              - (digamma(1 + x) + digamma(1 - x)) / 2)
image_mid = -E2 * np.log(2) / (eps_opt * d0)
assert abs(image[10000] / image_mid - 1) < 1e-3


def action_image(a, b):
    U = U0 + a + (b - a) * x + image
    return d0 * np.mean(np.sqrt(np.maximum(U, 0) / HB2M))


ln_image = -2 * (action_image(shift_left, shift_right)
                 - action_image(-shift_left, -shift_right))
mass_light = 0.5
ln_mass = ln_wkb * np.sqrt(mass_light)


def warm(p4):
    """Conductance at 300 K and its share above the top of the barrier."""
    Dx = displacement(p4, OXIDE, METAL)
    top = U0 + max(Dx * ell(OXIDE), -Dx * ell(METAL))
    prof, parts = profile(Dx, OXIDE, METAL), []
    for a, b in ((-3, -0.3), (-0.3, 0.3), (0.3, top), (top, top + 0.6)):
        E, w = nodes(a, b)
        parts.append(np.sum(w * expit(-E/KT) * transmission(E, *prof, -3.0, -3.0)))
    return PREF * sum(parts), parts[-1] / sum(parts)


(Gw_plus, over_plus), (Gw_minus, over_minus) = warm(P4), warm(-P4)

print(f"Inputs: P = {P_uC:.0f} uC/cm2, d = {d0} nm, eps_f = {eps_f:.0f}, U0 = {U0} eV")
for name, el in (("oxide (left)", OXIDE), ("metal (right)", METAL)):
    print(f"{name}: lambda = {el[0]} nm, eps = {el[1]:.0f}, EF = {el[2]:.0f} eV,"
          f" l = {ell(el):.4f} nm")
print(f"4 pi P as a field = {P4:.2f} V/nm; D = {D:.3f} V/nm; D/(4 pi P) = {D/P4:.4f}")
print(f"Screening charge = {P_uC*D/P4:.2f} uC/cm2")
print(f"Field in barrier, P right = {(D-P4)/eps_f*10:.2f} MV/cm")
print(f"Edge shifts, P right: left {shift_left:+.4f}, right {shift_right:+.4f} eV")
print(f"Same from Poisson grid: left {fd_left:+.4f}, right {fd_right:+.4f} eV")
print(f"Barrier edges, P right: {U0+shift_left:.3f}, {U0+shift_right:.3f} eV")
print(f"Barrier edges, P left: {U0-shift_left:.3f}, {U0-shift_right:.3f} eV")
print(f"Mean barrier, P right / left: {U0+(shift_left+shift_right)/2:.4f} /"
      f" {U0-(shift_left+shift_right)/2:.4f} eV")
print(f"kappa0 = {kappa0:.3f} 1/nm; kappa0*d = {kappa0*d0:.2f}")
print(f"T at E = {E_test} eV: slices {T_slices:.4e}, direct integration {T_ode:.4e}")
print(f"SYMMETRIC oxide/oxide: edge shift = "
      f"{displacement(P4, OXIDE, OXIDE)*ell(OXIDE):.4f} eV")
print(f"G, P right / left / zero: {Gs_plus:.5e} / {Gs_minus:.5e} / {Gs_zero:.5e} S/cm2")
print(f"|G ratio - 1| on reversal = {abs(Gs_plus/Gs_minus-1):.1e}")
print(f"J(+{Vb} V), P right / left: {J_pp:.5e} / {J_mp:.5e} A/cm2")
print(f"J(-{Vb} V), P right: {J_pm:.5e} A/cm2; J ratio at +{Vb} V: {J_pp/J_mp:.4f}")
print(f"G from small-bias current, P right = {G_from_J:.5e} S/cm2")
print("Kernel K in barrier at three depths:",
      ", ".join(f"{q:.4f}" for q in K_inside), "1/(eV nm)")
print(f"Predicted -kappa0/U0 = {-kappa0/U0:.4f} 1/(eV nm)")
print(f"K at mirror points in electrodes: {K_left:.5f}, {K_right:.5f} 1/(eV nm)")
print(f"Log-ratio slope, D = {D_small} V/nm: full {slope_small:.5f},"
      f" first order {law_small:.5f} 1/nm")
print(f"Log-ratio slope, D = {D:.3f} V/nm: full {slope_large:.4f},"
      f" WKB {law_large:.4f} 1/nm")
print(f"ASYMMETRIC oxide/metal: G, P right = {Ga_plus:.4e}, P left = {Ga_minus:.4e} S/cm2")
print(f"Resistance-area, P right = {1/Ga_plus:.3e}, P left = {1/Ga_minus:.3e} ohm cm2")
print(f"G(left)/G(right) = {np.exp(-ln_main):.2f}; ln(G+/G-) = {ln_main:.4f}")
print(f"ln ratio: first order {ln_first:.4f}, WKB exponent {ln_wkb:.4f}")
print(f"Shift of ln ratio on halving slices = {ln_fine-ln_main:.1e}")
print(f"ln ratio without electrode bending = {ln_nobend:.4f}")
print(f"Equal l, lambda 0.5/0.125 nm: ln(G+/G-) = {ln_same_l:+.4f}")
print(f"Equal lambda 0.2 nm, eps 8/2: ln(G+/G-) = {ln_same_lam:+.4f}")
print(f"Equal screening, EF 3/1 eV: ln(G+/G-) = {ln_fermi:+.4f}")
print("NEGLECTED EFFECTS, WKB G(left)/G(right) at normal incidence:")
print(f"model {np.exp(-ln_wkb):.1f}; nonlinear screening {np.exp(-ln_nl):.1f}")
print(f"image force (eps_opt = {eps_opt:.0f}) {np.exp(-ln_image):.1f};"
      f" barrier mass {mass_light} m {np.exp(-ln_mass):.1f}")
print(f"Image shift at midplane = {image_mid:.4f} eV")
print(f"G at 300 K / G at 0 K: P right {Gw_plus/Ga_plus:.3f}, P left {Gw_minus/Ga_minus:.3f}")
print(f"G(left)/G(right) at 300 K = {Gw_minus/Gw_plus:.2f}")
print(f"Share over barrier top at 300 K: P right {over_plus:.1e}, P left {over_minus:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Inputs: P = 20 uC/cm2, d = 2.4 nm, eps_f = 60, U0 = 0.8 eV
oxide (left): lambda = 0.5 nm, eps = 8, EF = 3 eV, l = 0.0625 nm
metal (right): lambda = 0.05 nm, eps = 2, EF = 3 eV, l = 0.0250 nm
4 pi P as a field = 22.59 V/nm; D = 7.086 V/nm; D/(4 pi P) = 0.3137
Screening charge = 6.27 uC/cm2
Field in barrier, P right = -2.58 MV/cm
Edge shifts, P right: left +0.4429, right -0.1772 eV
Same from Poisson grid: left +0.4429, right -0.1771 eV
Barrier edges, P right: 1.243, 0.623 eV
Barrier edges, P left: 0.357, 0.977 eV
Mean barrier, P right / left: 0.9329 / 0.6671 eV
kappa0 = 4.582 1/nm; kappa0*d = 11.00
T at E = -0.1 eV: slices 4.7093e-11, direct integration 4.7089e-11
SYMMETRIC oxide/oxide: edge shift = 0.3422 eV
G, P right / left / zero: 1.05375e+00 / 1.05375e+00 / 9.79313e-01 S/cm2
|G ratio - 1| on reversal = 2.4e-15
J(+0.3 V), P right / left: 5.66095e-01 / 5.44092e-01 A/cm2
J(-0.3 V), P right: -5.44092e-01 A/cm2; J ratio at +0.3 V: 1.0404
G from small-bias current, P right = 1.05375e+00 S/cm2
Kernel K in barrier at three depths: -5.7258, -5.7278, -5.7256 1/(eV nm)
Predicted -kappa0/U0 = -5.7279 1/(eV nm)
K at mirror points in electrodes: -2.55480, -2.55480 1/(eV nm)
Log-ratio slope, D = 0.1 V/nm: full -0.02148, first order -0.02148 1/nm
Log-ratio slope, D = 7.086 V/nm: full -1.5578, WKB -1.5596 1/nm
ASYMMETRIC oxide/metal: G, P right = 2.1345e-01, P left = 5.6891e+00 S/cm2
Resistance-area, P right = 4.685e+00, P left = 1.758e-01 ohm cm2
G(left)/G(right) = 26.65; ln(G+/G-) = -3.2829
ln ratio: first order -3.6531, WKB exponent -3.7430
Shift of ln ratio on halving slices = -1.1e-04
ln ratio without electrode bending = -3.3587
Equal l, lambda 0.5/0.125 nm: ln(G+/G-) = +0.0353
Equal lambda 0.2 nm, eps 8/2: ln(G+/G-) = +5.1832
Equal screening, EF 3/1 eV: ln(G+/G-) = +0.3202
NEGLECTED EFFECTS, WKB G(left)/G(right) at normal incidence:
model 42.2; nonlinear screening 42.0
image force (eps_opt = 5) 63.5; barrier mass 0.5 m 14.1
Image shift at midplane = -0.0832 eV
G at 300 K / G at 0 K: P right 1.178, P left 1.252
G(left)/G(right) at 300 K = 28.35
Share over barrier top at 300 K: P right 7.9e-13, P left 8.0e-10
ALL CHECKS PASSED
```
